\section*{Magnetic cutoff of electrons crossing a planar gap}

\subsection*{Result}

An electron leaves the cathode plane $x=0$ at rest. A second plane lies at $x=d$, and its potential relative to the cathode is $V>0$. A uniform, static magnetic field of magnitude $B$ is parallel to both planes. Define the cutoff field
\begin{equation}
B_{\mathrm c}=\frac{1}{d}\sqrt{\frac{2mV}{e}},
\label{eq:cutoff}
\end{equation}
where $m$ is the electron mass and $e>0$ the elementary charge. Under the premises listed below, three statements hold.

\begin{enumerate}
\item[(A)] If $B>B_{\mathrm c}$, the electron does not reach $x=d$, whatever the shape of the potential between the planes.
\item[(B)] If $B>B_{\mathrm c}$ and the potential nowhere exceeds $V$ in the gap, the electron stays within the distance $d\,B_{\mathrm c}/B$ of the cathode.
\item[(C)] If $B<B_{\mathrm c}$ and the potential is a concave function of $x$, the electron reaches $x=d$ in a finite time.
\end{enumerate}

Statement (A) is the cutoff. Statement (C) is a converse, and it needs a condition on the profile that (A) does not need.

\subsection*{Premises and conventions}

\begin{enumerate}
\item The planes are unbounded in $y$ and $z$. The potential $\phi(x)$ depends on $x$ alone, is constant in time and is continuously differentiable on $0\le x\le d$, with $\phi(0)=0$ and $\phi(d)=V$.
\item The $z$ axis points along the magnetic field, so $\mathbf B=B\,\hat{\mathbf z}$ with $B>0$.
\item The electron has charge $-e$ and moves nonrelativistically. It has no collisions, and the electromagnetic force of the given fields is the sole force on it.
\item At $t=0$ the electron is at $x=0$ with zero velocity. Its motion is followed until it reaches $x=d$ or returns to the cathode.
\end{enumerate}

The cyclotron frequency and the reduced field are
\begin{equation}
\omega_{\mathrm c}=\frac{eB}{m},\qquad \beta=\frac{B}{B_{\mathrm c}} .
\label{eq:defs}
\end{equation}

\subsection*{Equations of motion}

The electric field is $\mathbf E=-\phi'(x)\,\hat{\mathbf x}$, where the prime denotes $d/dx$. With $\mathbf v\times\mathbf B=(v_yB,\,-v_xB,\,0)$, the force $-e(\mathbf E+\mathbf v\times\mathbf B)$ gives
\begin{align}
m\dot v_x&=e\phi'(x)-eBv_y,\label{eq:mx}\\
m\dot v_y&=eBv_x,\label{eq:my}\\
m\dot v_z&=0.\label{eq:mz}
\end{align}
Since $v_z(0)=0$, equation \eqref{eq:mz} gives $v_z=0$ at all later times.

\subsection*{First integral: velocity along the planes}

Because $v_x=\dot x$, equation \eqref{eq:my} can be written
\begin{equation}
\frac{d}{dt}\left(v_y-\omega_{\mathrm c}x\right)=0 .
\end{equation}
The bracket is zero at the start, so
\begin{equation}
v_y=\omega_{\mathrm c}x .
\label{eq:vy}
\end{equation}
The velocity parallel to the planes is therefore fixed by the distance from the cathode. The potential does not appear in this step.

\subsection*{Second integral: energy}

Multiply \eqref{eq:mx} by $v_x$ and \eqref{eq:my} by $v_y$, and add. The two magnetic terms cancel:
\begin{equation}
\frac{d}{dt}\left[\frac m2\left(v_x^2+v_y^2\right)\right]
=e\phi'(x)\,v_x=\frac{d}{dt}\,e\phi(x(t)).
\end{equation}
The last equality uses the premise that $\phi$ has no explicit time dependence. Both the kinetic energy and $\phi$ vanish at the start, hence
\begin{equation}
\frac m2\left(v_x^2+v_y^2\right)=e\phi(x).
\label{eq:energy}
\end{equation}
Insertion of \eqref{eq:vy} leaves an equation for the motion across the gap:
\begin{equation}
v_x^2=G(x),\qquad G(x)=\frac{2e}{m}\phi(x)-\omega_{\mathrm c}^2x^2 .
\label{eq:G}
\end{equation}
From \eqref{eq:cutoff} and \eqref{eq:defs},
\begin{equation}
\omega_{\mathrm c}^2=\beta^2\,\frac{e^2B_{\mathrm c}^2}{m^2}
=\beta^2\,\frac{2eV}{md^2},
\end{equation}
so that
\begin{equation}
G(x)=\frac{2eV}{m}\left[\frac{\phi(x)}{V}-\beta^2\frac{x^2}{d^2}\right].
\label{eq:Gbeta}
\end{equation}
A position $x$ can be reached only if $G(x)\ge0$, because $v_x^2$ cannot be negative.

\subsection*{Proof of (A) and (B)}

Suppose that the electron reaches $x=d$. There $\phi=V$, and \eqref{eq:Gbeta} gives
\begin{equation}
v_x^2(d)=\frac{2eV}{m}\left(1-\beta^2\right).
\label{eq:vxd}
\end{equation}
For $\beta>1$ the right side is negative, which contradicts the supposition. This proves (A). The argument uses the potential at the two end planes and no value in between.

The same result can be read as an energy balance. To arrive at $x=d$, the electron must have the parallel velocity $\omega_{\mathrm c}d$ and thus at least the kinetic energy $(eBd)^2/(2m)$. The potential supplies $eV$. The two energies are equal at $B=B_{\mathrm c}$.

For (B), let $\phi(x)\le V$ throughout the gap. At every position the electron reaches, $G(x)\ge0$ requires
\begin{equation}
\beta^2\frac{x^2}{d^2}\le\frac{\phi(x)}{V}\le1,
\qquad\text{hence}\qquad x\le\frac d\beta=d\,\frac{B_{\mathrm c}}{B}.
\label{eq:bound}
\end{equation}

\subsection*{Proof of (C)}

Let $\phi$ be concave and $\beta<1$. A concave function lies on or above its chord, so for $0\le x\le d$
\begin{equation}
\frac{\phi(x)}{V}\ge\frac xd\ge\frac{x^2}{d^2}.
\end{equation}
The first inequality also gives $\phi'(0)\ge V/d>0$. With \eqref{eq:Gbeta},
\begin{equation}
G(x)\ge\frac{2eV}{m}\left(1-\beta^2\right)\frac{x^2}{d^2}>0
\qquad(0<x\le d).
\end{equation}

A positive $G$ excludes a turning point, but a finite arrival time needs one more step. The ratio $G(x)/x$ is continuous and positive on $0<x\le d$ and tends to $2e\phi'(0)/m>0$ as $x\to0$. It therefore has a positive minimum $k$ on the closed interval, and $G(x)\ge kx$.

At $t=0$ the acceleration is $e\phi'(0)/m>0$, so the electron enters the gap with $v_x>0$. Since $v_x$ is continuous and $v_x^2=G>0$ inside the gap, $v_x$ keeps its sign. Consequently
\begin{equation}
\frac{d}{dt}\,2\sqrt x=\frac{v_x}{\sqrt x}=\sqrt{\frac{G(x)}{x}}\ge\sqrt k .
\end{equation}
Integration from the start gives $2\sqrt x\ge\sqrt k\,t$. The electron reaches $x=d$ no later than $t=2\sqrt{d/k}$, which proves (C).

\subsection*{Sharpness and the role of the profile}

\paragraph{The threshold cannot be lowered.} The uniform field $\phi=Vx/d$ is concave. By (C), the electron then crosses at every $B<B_{\mathrm c}$. A threshold below $B_{\mathrm c}$ would thus fail for this profile.

\paragraph{The inequality in (A) must be strict.} For the uniform field, \eqref{eq:mx} and \eqref{eq:vy} give $\ddot x=eV/(md)-\omega_{\mathrm c}^2x$. The solution that starts at rest is
\begin{equation}
x(t)=\frac{d}{2\beta^2}\left(1-\cos\omega_{\mathrm c}t\right),
\label{eq:cycloid}
\end{equation}
and its greatest value is $d/\beta^2$, at $\omega_{\mathrm c}t=\pi$. At $\beta=1$ the electron touches the plane $x=d$ with $v_x=0$.

\paragraph{A field below cutoff does not ensure a crossing.} Take the profile
\begin{equation}
\phi(x)=\frac V9\left(\frac xd+8\,\frac{x^3}{d^3}\right),
\end{equation}
which meets the premises and is not concave. At the midplane $\phi(d/2)=V/6$, and $G(d/2)\ge0$ requires $\beta^2/4\le1/6$. For $2/3<\beta^2<1$ the electron fails to reach the midplane although $B<B_{\mathrm c}$. The potential rises too slowly near the cathode to supply the parallel energy demanded by \eqref{eq:vy}.

\subsection*{A sheath with uniform positive charge}

Consider a model cathode sheath that contains a uniform positive charge density and no other charge, with zero electric field at its edge $x=d$. Poisson's equation makes $\phi''$ a negative constant. With $\phi(0)=0$, $\phi(d)=V$ and $\phi'(d)=0$ the potential is
\begin{equation}
\phi(x)=V\left(\frac{2x}{d}-\frac{x^2}{d^2}\right).
\label{eq:matrix}
\end{equation}
It is concave and does not exceed $V$, so (A), (B) and (C) all apply. Let
\begin{equation}
\Omega_{\mathrm c}=\frac{eB_{\mathrm c}}{m}=\frac1d\sqrt{\frac{2eV}{m}} .
\end{equation}
Then \eqref{eq:mx}, \eqref{eq:vy} and \eqref{eq:matrix} give
\begin{equation}
\ddot x=\Omega_{\mathrm c}^2(d-x)-\omega_{\mathrm c}^2x
=\Omega_{\mathrm c}^2d-\Omega_{\mathrm c}^2\left(1+\beta^2\right)x .
\end{equation}
This is a harmonic oscillator about a displaced centre. Its solution from rest at $x=0$ is
\begin{equation}
x(t)=\frac{d}{1+\beta^2}\left[1-\cos\left(\Omega_{\mathrm c}t\sqrt{1+\beta^2}\right)\right].
\label{eq:traj}
\end{equation}

For $\beta>1$ the electron turns back at
\begin{equation}
x_{\mathrm t}=\frac{2d}{1+\beta^2}.
\label{eq:turn}
\end{equation}
This satisfies the bound \eqref{eq:bound}, since $2\beta\le1+\beta^2$.

For $\beta<1$ it crosses. Setting $x=d$ in \eqref{eq:traj} makes the cosine equal to $-\beta^2$, and the first time at which this occurs is
\begin{equation}
t_{\mathrm d}=\frac{\arccos(-\beta^2)}{\Omega_{\mathrm c}\sqrt{1+\beta^2}} .
\label{eq:transit}
\end{equation}

At the sheath edge the speed is $\sqrt{2eV/m}=\Omega_{\mathrm c}d$ and the parallel velocity is $\omega_{\mathrm c}d$. The angle $\theta$ between the velocity and the surface normal therefore obeys
\begin{equation}
\sin\theta=\beta .
\label{eq:angle}
\end{equation}
The parallel motion carries the energy $\beta^2eV$ and the normal motion the energy $(1-\beta^2)eV$. Equation \eqref{eq:angle} follows from \eqref{eq:vy} and \eqref{eq:energy} at $x=d$, so it holds for any profile that lets the electron cross.

\subsection*{Emission with nonzero energy}

Replace the start at rest by emission with kinetic energy $W_0$ in any direction, and let $v_0=\sqrt{2W_0/m}$. The first integral becomes $v_y=v_{y0}+\omega_{\mathrm c}x$ with $v_{y0}\ge-v_0$. If the electron reached $x=d$, its parallel velocity would satisfy
\begin{equation}
v_y(d)\ge\omega_{\mathrm c}d-v_0,
\end{equation}
while energy conservation would limit its speed to $\sqrt{2(W_0+eV)/m}$. These two requirements contradict each other if
\begin{equation}
B>B_0,\qquad B_0=\frac{\sqrt{2m(W_0+eV)}+\sqrt{2mW_0}}{ed}.
\label{eq:B0}
\end{equation}
Above $B_0$ no electron of initial energy $W_0$ crosses, whatever its direction and whatever the profile. For $W_0=0$ the expression reduces to \eqref{eq:cutoff}.

\subsection*{Relativistic correction}

If the nonrelativistic premise is dropped, the equations of motion hold with the momentum $\mathbf p$ in place of $m\mathbf v$. The $y$ component gives $\dot p_y=eB\dot x$, hence $p_y=eBx$ for a start at rest. Energy conservation reads $\sqrt{p^2c^2+m^2c^4}=mc^2+e\phi$, where $c$ is the speed of light, or
\begin{equation}
p^2=2me\phi+\frac{e^2\phi^2}{c^2}.
\end{equation}
At $x=d$ the condition $p_y^2\le p^2$ fails when $B$ exceeds
\begin{equation}
B_{\mathrm{rel}}=B_{\mathrm c}\sqrt{1+\frac{eV}{2mc^2}} .
\label{eq:rel}
\end{equation}
The square root measures the change that the nonrelativistic premise leaves out.

\subsection*{Illustration: cathode sheath of a copper magnetron target}

A copper magnetron target has a cathode sheath with a voltage of 400~V and a thickness of 1~mm. The gap is the sheath, and the plane $x=d$ is its edge. Potentials are counted from a point just outside the metal, so no property of copper enters \eqref{eq:cutoff}. The sheath is modelled by the assumed uniform charge density of \eqref{eq:matrix}, and the magnetic field is taken as uniform and parallel to the target across the sheath.

Equation \eqref{eq:cutoff} gives
\[
B_{\mathrm c}=\text{0.0674~T}.
\]
By \eqref{eq:rel}, the relativistic cutoff is higher by 0.0196~per cent.

Take first an assumed field of 0.03~T. It lies below the cutoff, with $\beta=$~0.445, so an electron released at rest crosses the sheath. Equation \eqref{eq:transit} gives a crossing time of 0.136~ns. The electron leaves the sheath at 26.4 degrees to the surface normal. Its energy is divided into 79.1~eV of parallel motion and 321~eV of normal motion.

Take next an assumed field of 0.1~T, which exceeds the cutoff. The electron now turns back at 0.625~mm from the target by \eqref{eq:turn}, within the bound of 0.674~mm from \eqref{eq:bound}. For an assumed emission energy of 5~eV, \eqref{eq:B0} gives $B_0=$~0.0754~T. The second field exceeds this value too, so electrons emitted with that energy in any direction also remain inside the model sheath until they return to the target.